# Spin-flip states from an ROHF triplet are not automatically spin pure

## Definitions and conventions

Let $R$ be a high-spin ROHF triplet determinant with $M_S=1$. Its spatial orbitals form three sets: $C$ is doubly occupied, $O$ holds two orbitals with one $\alpha$ electron each, and $V$ is empty. The labels $i$, $o$ and $v$ denote members of $C$, $O$ and $V$. Orbitals and amplitudes are real, the Hamiltonian $H$ is nonrelativistic, and $\hbar=1$.

A spin-flip single excitation removes an $\alpha$ electron and adds a $\beta$ electron. The normalized states of this space are

$$
\Psi=\sum_{x\in C\cup O}\ \sum_{y\in O\cup V} C_{xy}\,y_\beta^\dagger x_\alpha R,\qquad M_S=0 .
$$

Diagonalizing $H$ among them gives SF-CIS. The amplitudes fall into four blocks, $OO$, $CO$, $OV$ and $CV$, where the first letter says where the electron came from and the second where it went. The weight $w$ of a block is the sum of its squared amplitudes.

The spin operators are

$$
S_+=\sum_p p_\alpha^\dagger p_\beta,\qquad S_-=S_+^\dagger,\qquad S^2=S_-S_++S_z(S_z+1).
$$

## The belief and its appeal

The belief is that spin-flip states built on an ROHF triplet are spin pure, because the reference is. The premise is correct. In $S_+R$, a term with $p\in C$ tries to create an $\alpha$ electron that is already present, and a term with $p\in O$ or $V$ finds no $\beta$ electron to remove. Hence $S_+R=0$ and $S^2R=1(1+1)R=2R$.

The $OO$ block adds to the appeal. It contains both closed-shell arrangements of the two open-shell electrons and both $M_S=0$ arrangements with one electron in each orbital. That set is complete: it yields three singlets and one triplet.

The inference fails for the other blocks. A pure reference does not make a truncated space of excitations closed under $S^2$.

## The spin expectation value

For $M_S=0$ the term $S_z(S_z+1)$ vanishes, so $\langle S^2\rangle=\|S_+\Psi\|^2$. Since $S_+R=0$, only the commutator of $S_+$ with the excitation operator is needed. The anticommutation rules give

$$
[S_+,y_\beta^\dagger]=\sum_p p_\alpha^\dagger\{p_\beta,y_\beta^\dagger\}=y_\alpha^\dagger,
$$

$$
[S_+,x_\alpha]=-\sum_p\{p_\alpha^\dagger,x_\alpha\}p_\beta=-x_\beta,
$$

and therefore

$$
S_+\,y_\beta^\dagger x_\alpha R=\left(y_\alpha^\dagger x_\alpha-y_\beta^\dagger x_\beta\right)R .
$$

The blocks behave as follows.

- $OO$: the second term vanishes because $x$ has no $\beta$ electron. The first vanishes for $y\ne x$, since $y_\alpha$ is occupied, and gives $R$ for $y=x$. The block sums to $(\mathrm{tr}\,C_{OO})R$.
- $CO$: the first term vanishes because $o_\alpha$ is occupied. What remains is $-o_\beta^\dagger i_\beta R$, of norm one.
- $OV$: the second term vanishes because $o_\beta$ is empty. What remains is $v_\alpha^\dagger o_\alpha R$, of norm one.
- $CV$: both terms survive. They are different determinants, so the squared norm is two.

All the resulting determinants are mutually orthogonal. Thus

$$
\boxed{\langle S^2\rangle=|\mathrm{tr}\,C_{OO}|^2+w_{CO}+w_{OV}+2w_{CV}}
$$

For a singlet this must be zero, so any outer weight spoils it. For the pure $OO$ triplet, $C_{OO}=\mathbf 1/\sqrt2$, the trace is $\sqrt2$, and the result is 2.

## Which partners are missing

Both $S_+$ and $S_-$ move an electron between the spins of one spatial orbital. Therefore $S^2$ preserves the total occupation of every spatial orbital, and a spin eigenfunction must satisfy the eigenvalue equation separately for each set of occupations.

Each outer single is the sole member of the singles space with its occupations. A $CO$ or $OV$ single has two unpaired electrons of opposite spin. Acting with $S^2$ produces the determinant with these spins exchanged, which is absent. A $CV$ single has four unpaired electrons,

$$
i_\beta\,o_\alpha\,o'_\alpha\,v_\beta ,
$$

and belongs to a set of $\binom42=6$ determinants, of which five are absent. No outer single is a spin eigenfunction, so all outer weights must vanish in a pure state.

Within $OO$, $S^2\Psi=(\mathrm{tr}\,C_{OO})\,S_-R$, where $S_-R=\sum_o o_\beta^\dagger o_\alpha R$. A singlet thus needs a zero trace. A triplet needs $2C_{xy}=(\mathrm{tr}\,C_{OO})\delta_{xy}$, so that $C_{OO}$ is proportional to the unit matrix. These conditions, with vanishing outer weights, are necessary and sufficient.

The excitation rank of a missing partner is the number of spin orbitals of $R$ that it leaves empty. The partner of a $CO$ single leaves $i_\beta$ and one open-shell $\alpha$ orbital empty, and that of an $OV$ single leaves both open-shell $\alpha$ orbitals empty. Both are doubles. Four partners of a $CV$ single exchange one up spin with one down spin and are also doubles. The fifth, $i_\alpha o_\beta o'_\beta v_\alpha$, leaves $i_\beta$, $o_\alpha$ and $o'_\alpha$ empty: it is a triple. Adding all doubles therefore does not complete even the spin sets of the singles, and the new doubles can lack partners of their own.

## A value of 2 does not prove a triplet

Let $w_0,w_1,w_2$ be the singlet, triplet and quintet weights, so that $\langle S^2\rangle=2w_1+6w_2$. With two unpaired electrons there is no quintet. A $CO$ or $OV$ single has $\langle S^2\rangle=1$ and is half singlet, half triplet.

For a $CV$ single, the $M_S=0$ quintet is a superposition of all six determinants with equal magnitudes, so $w_2=1/6$. Since $\langle S^2\rangle=2$, $w_1=(2-1)/2=1/2$, which leaves $w_0=1/3$. This determinant has the triplet expectation value without being a triplet.

Different occupations do not interfere in these weights, because $S^2$ does not connect them. For a general SF-CIS state,

$$
w_2=\frac{w_{CV}}6,\qquad
w_1=\frac{|\mathrm{tr}\,C_{OO}|^2+w_{CO}+w_{OV}+w_{CV}}2,
$$

and $w_0=1-w_1-w_2$.

## A number: BeH$_2$

Take Be at the origin and H at $(0,\pm1.25,2.75)$ bohr, a chosen $C_{2v}$ geometry near the usual model path for insertion of Be into H$_2$. The basis is 6-31G and the Be 1s orbital is frozen. Four active electrons occupy twelve orbitals: one in $C$, two in $O$ (one $B_2$, one $A_1$) and nine in $V$.

The numbers of outer singles are $n_{CO}=2$, $n_{OV}=2\times9=18$ and $n_{CV}=9$. The 33 singles therefore lack $2+18+5\times9=65$ partners, of which 56 are doubles and 9 are triples.

The lowest $A_1$ SF-CIS state is meant to be a singlet. Its trace is zero, and its outer weights give

$$
\langle S^2\rangle=0.0242+0.1272+2(0.0094)\approx0.170 .
$$

Its triplet weight is $(0.0242+0.1272+0.0094)/2\approx0.080$, its quintet weight is $0.0094/6\approx0.0016$, and about 0.918 is singlet. The reference has $\langle S^2\rangle=2.000000$ throughout.

The cause can be tested by changing the space and keeping the orbitals and Hamiltonian. The gap below is the lowest $B_2$ energy minus the lowest $A_1$ energy; a negative value puts the triplet-like state lower.

| Space or method | $\langle S^2\rangle$, $A_1$ | $\langle S^2\rangle$, $B_2$ | Gap (eV) |
|---|---:|---:|---:|
| SF-CIS | 0.1701 | 1.9969 | −1.96 |
| Singles + double partners | 0.0209 | 1.9974 | −1.26 |
| Singles + all partners | 0.0000 | 2.0000 | −1.22 |
| SF-CISD | 0.0287 | 1.9241 | −1.27 |
| EOM-SF-CCSD | 0.0006 | 2.0005 | −1.13 |
| Full CI | 0.0000 | 2.0000 | −1.10 |

Completing the spin sets removes the contamination; leaving out just the nine triples does not. The completed space is closed under $S^2$, so its nondegenerate eigenstates are pure. In a degenerate level, pure states can be chosen.

Completion also changes the gap by 0.75 eV. This is not a pure measure of spin error, because the added determinants also give the variational wavefunction more freedom. Full CI here is the benchmark for truncation within this basis and frozen core; it leaves out core correlation and does not correct the error of the finite basis. That error exceeds the digits shown. The full CI gap is −1.20 eV in cc-pVDZ. The SF-CIS gap is −2.06 eV in cc-pVDZ and −2.07 eV in cc-pVTZ, where the SF-CIS values of $\langle S^2\rangle$ are 0.172 and 0.176 for $A_1$, and 1.983 and 1.972 for $B_2$. The table compares methods within 6-31G and is not a converged prediction for the molecule.

SF-CISD (all spin-flip singles and doubles) shows that a larger space need not be purer: its $B_2$ state is further from 2 than that of SF-CIS. From $2-\langle S^2\rangle=2w_0-4w_2$, its singlet weight is at least $(2-1.9241)/2\approx0.038$, against 0.002 in SF-CIS. It is this comparison of weights, not the distance from 2 alone, that shows the loss of purity. The calculation does not isolate why this state deteriorates.

## The $M_S=0$ partner of the reference

The state $S_-R/\sqrt2$ is a pure triplet inside the singles space, since $\|S_-R\|^2=2$. It is nevertheless not generally an SF-CIS eigenstate. Because $H$ commutes with $S_-$, its coupling to a $CV$ single is

$$
\frac{\langle v_\beta^\dagger i_\alpha R|S_-H|R\rangle}{\sqrt2}
=\frac{\langle(v_\alpha^\dagger i_\alpha-v_\beta^\dagger i_\beta)R|H|R\rangle}{\sqrt2}
=\frac{F^\alpha_{vi}-F^\beta_{vi}}{\sqrt2}.
$$

Here $F^\alpha$ and $F^\beta$ are the Fock matrices of the two spins. They differ by the exchange of $\alpha$ electrons with the open shells, so the coupling equals $-\sum_o(vo|oi)/\sqrt2$, with integrals in charge-density order. The ROHF conditions are $F^\beta_{oi}=0$, $F^\alpha_{vo}=0$ and $F^\alpha_{vi}+F^\beta_{vi}=0$. The first two remove the $CO$ and $OV$ couplings, but the third fixes a sum, not the difference needed here.

In BeH$_2$ with 6-31G the largest such coupling is 0.033 hartree (0.036 in cc-pVDZ; the value also depends slightly on how the virtual orbitals are chosen). The lowest $B_2$ SF-CIS state lies 0.037 eV below the $M_S=1$ reference, although two components of one triplet should be degenerate. This lowering is not converged with basis: it is 0.071 eV in cc-pVDZ and 0.087 eV in cc-pVTZ.

## What coupled cluster repairs

EOM-SF-CCSD diagonalizes $\bar H=e^{-T}He^T$ in the spin-flip singles and doubles, where $T$ contains the single and double excitations of the triplet CCSD state. In BeH$_2$ its lowest $B_2$ energy agrees with the $M_S=1$ CCSD energy to the printed 0.00000 eV. This agreement has a derivation.

The operator $T$ conserves $M_S$ and is built from four kinds of operator: it removes $\alpha$ electrons from $C$ or $O$, creates $\alpha$ electrons in $V$, removes $\beta$ electrons from $C$, and creates $\beta$ electrons in $O$ or $V$. Since $S_-=\sum_p p_\beta^\dagger p_\alpha$, the $\alpha$ annihilators and $\beta$ creators commute with it, and only $v_\alpha^\dagger$ and $i_\beta$ are affected. Commutation with $S_-$ replaces $v_\alpha^\dagger$ by $v_\beta^\dagger$, or $i_\beta$ by $-i_\alpha$. The results are still excitations from $R$ and commute with $T$, so

$$
\bar S_-=e^{-T}S_-e^T=S_-+[S_-,T].
$$

Consequently $\bar S_-R$ lies within the spin-flip singles and doubles. The CCSD equations state that $\bar HR=E_{\rm CCSD}R+Q$, where $Q$ contains only triples and higher excitations. Since $\bar H$ commutes with $\bar S_-$,

$$
\bar H\bar S_-R=E_{\rm CCSD}\bar S_-R+\bar S_-Q .
$$

The operator $\bar S_-$ cannot lower the excitation rank. In $S_-$, a term from $O$ empties another spin orbital of $R$, a term from $C$ fills one and empties another, and a term from $V$ leaves their number unchanged; $[S_-,T]$ only adds excitations. Projection onto singles and doubles therefore removes $\bar S_-Q$, and $\bar S_-R$ is an eigenvector with energy $E_{\rm CCSD}$.

Degeneracy is still not purity. The spin-orbital $T$ is not spin adapted, and the CCSD triplet itself has $\langle S^2\rangle=2.00018$ as the ordinary expectation value in $e^TR$. For EOM-SF-CCSD the table lists the biorthogonal value $\langle L|e^{-T}S^2e^T|R_k\rangle$, with $L$ and $R_k$ the left and right eigenvectors normalized to $\langle L|R_k\rangle=1$. This quantity need not be non-negative. The ordinary expectation value in $e^TR_k$ is 0.00245 for the $A_1$ state, against the biorthogonal 0.00058. Both are small here, and neither is zero.

## Table of computed values

```
BeH2 6-31G: H at y=+-1.25 bohr, z=2.75 bohr; Be at origin
active orbitals: 12 ; irreps C,O,O: ['A1', 'B2', 'A1']
ROHF triplet energy -15.628911 hartree, <S^2> 2.000000
CCSD triplet energy -15.666635 hartree, <S^2> 2.00018028
determinants: SF singles 33 ; singles+doubles 495 ; all Ms=0 4356
partners missing from singles: 65 ; doubles 56 ; triples 9
partners missing from singles+doubles: 441
pure singlets, triplets, quintets in singles space: [3, 1, 0]
one CO determinant: <S^2> 1.0000; S=0,1,2 weights 0.5000 0.5000 0.0000
one CV determinant: <S^2> 2.0000; S=0,1,2 weights 0.3333 0.5000 0.1667
largest CV coupling of Ms=0 partner: 0.032955 hartree
SF-CIS states (energy relative to ROHF triplet in eV; weights unitless)
1 A1: E 1.9271 eV, <S^2> 0.170053
  tr^2 0.000000, w_CO 0.024163, w_OV 0.127155, w_CV 0.009367
  S=0,1,2 weights 0.918096 0.080343 0.001561
2 A1: E 4.0652 eV, <S^2> 0.128123
  tr^2 0.000000, w_CO 0.000132, w_OV 0.113643, w_CV 0.007174
  S=0,1,2 weights 0.938330 0.060474 0.001196
1 B2: E -0.0366 eV, <S^2> 1.996898
  tr^2 1.993384, w_CO 0.000059, w_OV 0.000201, w_CV 0.001627
  S=0,1,2 weights 0.002093 0.997635 0.000271
2 B2: E 0.7610 eV, <S^2> 0.027672
  tr^2 0.003335, w_CO 0.000484, w_OV 0.021275, w_CV 0.001289
  S=0,1,2 weights 0.986594 0.013192 0.000215
Lowest A1 and B2: energies in hartree, <S^2>, gap in eV
SF-CIS: E -15.558089, -15.630254 hartree
  <S^2> 0.17005321, 1.99689751; gap -1.9637 eV
partly completed: E -15.584436, -15.630842 hartree
  <S^2> 0.02092488, 1.99740048; gap -1.2628 eV
fully completed: E -15.587333, -15.632021 hartree
  <S^2> -0.00000000, 2.00000000; gap -1.2160 eV
SF-CISD: E -15.600414, -15.647079 hartree
  <S^2> 0.02866427, 1.92410117; gap -1.2698 eV
EOM-SF-CCSD: E -15.625116, -15.666635 hartree
  <S^2> 0.00058041, 2.00049779; gap -1.1298 eV
full CI: E -15.627049, -15.667608 hartree
  <S^2> 0.00000000, 2.00000000; gap -1.1037 eV
EOM-SF-CCSD ordinary <S^2>: 0.00245030, 2.00054080
lowest B2 minus Ms=1 reference: SF-CIS -0.03656 eV
  EOM-SF-CCSD minus CCSD 0.00000 eV
```
